**Median critical defect fraction of a thin oxide: columns, connected films and cubes**

A film of $N$ columns, each of $n$ cells that are defective independently with probability $\lambda$, fails when one column is wholly defective. Its median critical fraction is $(1-2^{-1/N})^{1/n}$, which falls as area to the power $-1/n$ at large area. The program asserts the failure law against an exhaustive sum over all states of a small film, and the exponent against randomly sampled films; the sampled exponents are $-0.334$ for $n=3$ and $-0.197$ for $n=5$. It counts crossing paths explicitly and asserts that the gap between column-only and face-connected three-layer films shrinks with width and, for the widest films, agrees with the side-step estimate within four standard errors. Simulated cubes of side 16 and 32 give median thresholds of 0.323 and 0.317, and all the simulated connected films have medians below the latter. For a 3 nm film of 1 µm² with 1 nm cells, the column median is 0.00885. The output also shows how this value moves with side steps, edge and corner contacts, thin columns, tunnelling through one sound cell, spread between columns and cell size.

## Numerical verification

```python
"""Thin-oxide breakdown by independent columns of cells.

Result under test: a film of N columns, each of n cells that are defective
independently with probability lam, fails when one column is wholly defective.
Its median critical fraction is (1 - 2**(-1/N))**(1/n), which tends to
(log(2)/N)**(1/n) and so falls as area**(-1/n), below the bulk threshold.
Symbols: N = area / cell_edge**2, n = thickness / cell_edge.
Random films: a cell with uniform number u is defective once lam >= u.
"""
import itertools
import numpy as np
from scipy import constants, integrate, ndimage, optimize, stats

rng = np.random.default_rng(20477)
LN2 = np.log(2.0)
FACE = ndimage.generate_binary_structure(3, 1)
FULL = ndimage.generate_binary_structure(3, 3)


def closed_median(columns, n):
    return (-np.expm1(-LN2 / columns)) ** (1.0 / n)


def solve_median(log_survival):
    """Fraction at which the survival probability is one half."""
    root = optimize.brentq(lambda y: log_survival(np.exp(y)) + LN2,
                           -40.0, -1e-3, xtol=1e-13)
    return np.exp(root)


def column_median(columns, n):
    return solve_median(lambda lam: columns * np.log1p(-lam ** n))


def local_slope(median_of_columns, columns, h=0.01):
    up = median_of_columns(columns * np.exp(h))
    down = median_of_columns(columns * np.exp(-h))
    return np.log(up / down) / (2 * h)


def spans(defective, neighbours):
    labels, count = ndimage.label(defective, structure=neighbours)
    at_bottom = np.zeros(count + 1, dtype=bool)
    at_bottom[labels[0]] = True
    at_bottom[0] = False
    return bool(at_bottom[labels[-1]].any())


def critical_levels(u, neighbours):
    """Critical fraction with columns only, and with connected clusters."""
    column_level = u.max(axis=0).min()
    if not spans(u < column_level, neighbours):
        return column_level, column_level
    low, high = 0.0, column_level
    for _ in range(12):
        middle = 0.5 * (low + high)
        if spans(u <= middle, neighbours):
            high = middle
        else:
            low = middle
    return column_level, high


def sample_lattice(layers, side, films, neighbours):
    return np.array([critical_levels(rng.random((layers, side, side)),
                                     neighbours) for _ in range(films)])


def sample_columns(columns, n, films):
    return np.array([rng.random((n, columns)).max(axis=0).min()
                     for _ in range(films)])


def count_paths(layers, sites, neighbours):
    """Self-avoiding crossings: only first cell at bottom, only last at top."""
    moves = [tuple(int(v) for v in m - 1) for m in np.argwhere(neighbours)
             if tuple(m) != (1, 1, 1)]

    def extend(path):
        z, x, y = path[-1]
        if z == layers - 1:
            return int(len(path) == sites)
        if len(path) == sites:
            return 0
        total = 0
        for dz, dx, dy in moves:
            new = (z + dz, x + dx, y + dy)
            if new[0] >= 1 and new not in path:
                total += extend(path + [new])
        return total

    return extend([(0, 0, 0)])


# Exhaustive sum over every state of a film with three columns of three cells
lam_test, small_N, small_n = 0.37, 3, 3
fail = gap_fail = mean_short = 0.0
for state in itertools.product((0, 1), repeat=small_N * small_n):
    filled = np.array(state).reshape(small_N, small_n).sum(axis=1)
    k = int(filled.sum())
    weight = lam_test ** k * (1 - lam_test) ** (small_N * small_n - k)
    fail += weight * bool((filled == small_n).any())
    gap_fail += weight * bool((filled >= small_n - 1).any())
    mean_short += weight * int((filled == small_n - 1).sum())
short_one = small_n * lam_test ** (small_n - 1) * (1 - lam_test)
fail_formula = 1 - (1 - lam_test ** small_n) ** small_N
assert abs(fail - fail_formula) < 1e-12
assert abs(mean_short - small_N * short_one) < 1e-12
assert abs(gap_fail - 1 + (1 - lam_test ** small_n - short_one) ** small_N) < 1e-12

# Median, its bounds and its local exponent, from the root of the survival law
for n in (2, 3, 5):
    for columns in (1, 2, 30, 1e4, 1e8):
        root = column_median(columns, n)
        x = LN2 / columns
        assert abs(root / closed_median(columns, n) - 1) < 1e-7
        ratio = root / x ** (1 / n)
        assert (1 - x / 2) ** (1 / n) - 1e-7 < ratio < 1 + 1e-7
        slope = local_slope(lambda N: column_median(N, n), columns)
        assert abs(slope + x / np.expm1(x) / n) < 1e-5

# Exponent from random films, without using the survival law
areas = (256, 20736)
sampled_slope = {}
for n in (3, 5):
    medians = [np.median(sample_columns(N, n, 800)) for N in areas]
    sampled_slope[n] = np.log(medians[1] / medians[0]) / np.log(areas[1] / areas[0])
    assert abs(sampled_slope[n] + 1 / n) < 0.025  # sampling error about 0.005
    assert abs(medians[1] / closed_median(areas[1], n) - 1) < 0.08

# Crossing paths that allow sideways conduction
for n in (3, 4, 5):
    assert count_paths(n, n, FACE) == 1
    assert count_paths(n, n + 1, FACE) == 4 * (n - 2)
for extra in (1, 2, 3):
    assert count_paths(3, 3 + extra, FACE) <= 5 ** (1 + extra)
for n in (2, 3, 4):
    assert count_paths(n, n, FULL) == 9 ** (n - 1)

# Three-layer films with face-connected clusters
film_rows = []
for side in (16, 48, 144):
    levels = sample_lattice(3, side, 1000, FACE)
    gaps = np.log(levels[:, 0] / levels[:, 1])
    film_rows.append((side, np.median(levels[:, 0]), np.median(levels[:, 1]),
                      gaps.mean(), gaps.std(ddof=1) / np.sqrt(len(gaps))))
gap_prediction = np.log1p(4 * levels[:, 1]).mean() / 3
assert film_rows[0][3] > film_rows[1][3] > film_rows[2][3]
assert abs(film_rows[2][3] - gap_prediction) < 4 * film_rows[2][4]

# Edge and corner contacts: sampling error 2 percent, open sides about 1 percent
full_levels = sample_lattice(3, 72, 500, FULL)
full_median = np.median(full_levels[:, 1])
full_prediction = (LN2 / (81 * 72 ** 2)) ** (1 / 3)
assert abs(full_median / full_prediction - 1) < 0.12

# Bulk limit: cubes of two sizes
cube_small = np.median(sample_lattice(16, 16, 200, FACE)[:, 1])
cube_large = np.median(sample_lattice(32, 32, 200, FACE)[:, 1])
assert abs(cube_large - cube_small) < 0.02
assert all(row[2] < cube_large for row in film_rows)
cube_columns = column_median(32 ** 2, 32)
assert cube_columns > cube_large

# Worked example
cell = 1.0 * constants.nano
thickness = 3.0 * constants.nano
n_ox = round(thickness / cell)
um2 = constants.micro ** 2
N_ref = um2 / cell ** 2
lam_ref = column_median(N_ref, n_ox)
N_cross = LN2 / -np.log1p(-cube_large ** n_ox)
assert column_median(1.01 * N_cross, n_ox) < cube_large < column_median(0.99 * N_cross, n_ox)
log10_survival = N_ref * np.log1p(-cube_large ** n_ox) / np.log(10)
lower_bound = optimize.brentq(
    lambda p: N_ref * p ** 3 * (1 + 25 * p / (1 - 5 * p)) - 0.5, 1e-6, 0.19)

# Some neglected effects
side_step = solve_median(lambda p: -N_ref * p ** 3 * (1 + 4 * p))
diagonal = solve_median(lambda p: -81 * N_ref * p ** 3)
assert lower_bound < side_step < lam_ref
thin_share = 0.01


def thin_median(columns, share=thin_share):
    return solve_median(lambda p: columns * ((1 - share) * np.log1p(-p ** 3)
                                             + share * np.log1p(-p ** 2)))


mixed = np.minimum(sample_columns(19000, 3, 600), sample_columns(1000, 2, 600))
assert abs(np.median(mixed) / thin_median(20000, 0.05) - 1) < 0.10
thin_ref = thin_median(N_ref)
thin_slope = local_slope(thin_median, 1e4 * N_ref)
assert abs(thin_slope + 0.5) < 0.01
short_columns = N_ref * 3 * lam_ref ** 2 * (1 - lam_ref)
gap_enough = solve_median(
    lambda p: N_ref * np.log1p(-p ** 3 - 3 * p ** 2 * (1 - p)))
spread = 0.30
v = spread ** 2
third_moment = (1 + v) * (1 + 2 * v)
gamma_law = stats.gamma(1 / v, scale=v)
moment_quad = integrate.quad(lambda g: g ** 3 * gamma_law.pdf(g), 0, 8)[0]
assert abs(moment_quad - third_moment) < 1e-6
spread_median = solve_median(lambda p: -N_ref * third_moment * p ** 3)
other_cell = 0.75 * constants.nano
other_n = round(thickness / other_cell)
other_median = column_median(um2 / other_cell ** 2, other_n)

print(f"oxide thickness {thickness/constants.nano:.2f} nm, cell edge {cell/constants.nano:.2f} nm, n = {n_ox}")
print("area (um2), columns, median fraction, defect density (cm^-3), 5 nm film fraction:")
for area in (0.01, 1.0, 100.0, 1e4):
    N = area * um2 / cell ** 2
    m = column_median(N, n_ox)
    density = m / cell ** 3 * constants.centi ** 3
    print(f"  {area:8.2f}  {N:.1e}  {m:.5f}  {density:.3e}  {column_median(N, 5):.5f}")
print(f"fall of median per 100-fold area, n=3: factor {column_median(N_ref,3)/column_median(100*N_ref,3):.3f}")
print(f"fall of median per 100-fold area, n=5: factor {column_median(N_ref,5)/column_median(100*N_ref,5):.3f}")
print(f"mean number of defects in 1 um2 film at median: {n_ox*N_ref*lam_ref:.0f}")
print(f"single column median fraction, n=3: {column_median(1,3):.4f}")
print(f"enumerated failure probability, 3 columns of 3, fraction {lam_test}: {fail:.6f}")
print(f"same from the survival formula: {fail_formula:.6f}")
print(f"sampled exponent, n=3: {sampled_slope[3]:.4f}; n=5: {sampled_slope[5]:.4f}")
print(f"cube median threshold, side 16: {cube_small:.4f}; side 32: {cube_large:.4f}")
print(f"shift of cube threshold between sizes: {cube_large-cube_small:+.4f}")
print(f"column-only median in cube of side 32: {cube_columns:.4f}")
print(f"columns at which n=3 median equals side-32 cube threshold: {N_cross:.1f}")
print(f"corresponding film area: {N_cross*cell**2/constants.nano**2:.1f} nm2")
print(f"log10 survival of 1 um2 film at cube threshold: {log10_survival:.0f}")
print("three-layer films: side (cells), column median, connected median, mean log gap, its error:")
for row in film_rows:
    print(f"  {row[0]:4d}  {row[1]:.4f}  {row[2]:.4f}  {row[3]:.4f}  {row[4]:.4f}")
print(f"predicted mean log gap at side 144: {gap_prediction:.4f}")
print(f"all-contact film, side 72: sampled {full_median:.5f}, predicted {full_prediction:.5f}")
print("neglected effects, 1 um2 film, median fraction and ratio to column model:")
for label, value in (("column model", lam_ref),
                     ("rigorous lower bound, face contacts", lower_bound),
                     ("side steps through faces", side_step),
                     ("edge and corner contacts", diagonal),
                     (f"{100*thin_share:.0f} percent of columns one cell thinner", thin_ref),
                     ("one sound cell may be tunnelled", gap_enough),
                     (f"{100*spread:.0f} percent spread between columns", spread_median),
                     (f"cell edge {other_cell/constants.nano:.2f} nm, n = {other_n}", other_median)):
    print(f"  {label}: {value:.6f}, ratio {value/lam_ref:.4f}")
print(f"area exponent with thin columns at 10000 um2: {thin_slope:.4f}")
print(f"mean number of columns with one sound cell, 1 um2: {short_columns:.1f}")
print("no test failed")
```

It prints:

```
oxide thickness 3.00 nm, cell edge 1.00 nm, n = 3
area (um2), columns, median fraction, defect density (cm^-3), 5 nm film fraction:
      0.01  1.0e+04  0.04108  4.108e+19  0.14729
      1.00  1.0e+06  0.00885  8.850e+18  0.05864
    100.00  1.0e+08  0.00191  1.907e+18  0.02334
  10000.00  1.0e+10  0.00041  4.108e+17  0.00929
fall of median per 100-fold area, n=3: factor 4.642
fall of median per 100-fold area, n=5: factor 2.512
mean number of defects in 1 um2 film at median: 26550
single column median fraction, n=3: 0.7937
enumerated failure probability, 3 columns of 3, fraction 0.37: 0.144392
same from the survival formula: 0.144392
sampled exponent, n=3: -0.3336; n=5: -0.1974
cube median threshold, side 16: 0.3228; side 32: 0.3169
shift of cube threshold between sizes: -0.0059
column-only median in cube of side 32: 0.7961
columns at which n=3 median equals side-32 cube threshold: 21.4
corresponding film area: 21.4 nm2
log10 survival of 1 um2 film at cube threshold: -14048
three-layer films: side (cells), column median, connected median, mean log gap, its error:
    16  0.1380  0.1234  0.1238  0.0077
    48  0.0661  0.0628  0.0629  0.0053
   144  0.0327  0.0316  0.0338  0.0038
predicted mean log gap at side 144: 0.0393
all-contact film, side 72: sampled 0.01232, predicted 0.01182
neglected effects, 1 um2 film, median fraction and ratio to column model:
  column model: 0.008850, ratio 1.0000
  rigorous lower bound, face contacts: 0.007481, ratio 0.8453
  side steps through faces: 0.008749, ratio 0.9886
  edge and corner contacts: 0.002045, ratio 0.2311
  1 percent of columns one cell thinner: 0.006495, ratio 0.7339
  one sound cell may be tunnelled: 0.000481, ratio 0.0543
  30 percent spread between columns: 0.008138, ratio 0.9195
  cell edge 0.75 nm, n = 4: 0.024988, ratio 2.8235
area exponent with thin columns at 10000 um2: -0.4980
mean number of columns with one sound cell, 1 um2: 232.9
no test failed
```
